\section*{Charge transfer in a broken-gap heterobilayer with parabolic bands}

Two semiconducting layers lie parallel to each other at a fixed distance. The donor D has a filled valence band with its top at energy $E_v$, and the acceptor A has an empty conduction band with its bottom at $E_c$. All energies are electron energies, and $e>0$ is the elementary charge. The overlap is
\begin{equation}
\Delta=E_v-E_c ,
\end{equation}
and the alignment is called broken-gap when $\Delta>0$. The initial overlap $\Delta_0$ is the value of $\Delta$ with the layers already in their final positions but with no electron yet moved from D to A. It therefore contains the dipole that the undoped interface forms by itself, and it need not equal the difference of levels measured on two isolated layers. The unknown is $n\ge 0$, the number of electrons per area that have moved from D to A when the pair reaches equilibrium at zero temperature.

The pair as a whole is neutral, no gate field acts on it, and the charge is uniform in the plane, so that any moir\'e modulation is averaged out. The layers can exchange electrons, but the coupling that permits this is taken to be too weak to alter the bands. Electrons interact through the average electrostatic potential, which is the Hartree approximation. One parabolic band edge is active in each layer, possibly with several equivalent valleys.

The first ingredient is the energy needed to fill a band. In an elliptical valley of the acceptor, the energy above the band bottom is
\begin{equation}
E=\frac{\hbar^2k_x^2}{2m_x}+\frac{\hbar^2k_y^2}{2m_y}.
\end{equation}
The states below $E$ fill an ellipse with semi-axes $\sqrt{2m_xE}/\hbar$ and $\sqrt{2m_yE}/\hbar$, whose area is $2\pi E\sqrt{m_xm_y}/\hbar^2$. Each spin and valley has $1/(2\pi)^2$ states per unit area of the layer and unit area of momentum space. If $f_e$ counts the spin and valley flavours together, the electron density is
\begin{equation}
n=\frac{f_e}{(2\pi)^2}\,\frac{2\pi E\sqrt{m_xm_y}}{\hbar^2}=g_eE,
\qquad
g_e=\frac{f_e\sqrt{m_xm_y}}{2\pi\hbar^2}.
\label{dos}
\end{equation}
The density of states $g_e$ is independent of energy. The same count for holes in the donor, with isotropic mass $m_h$ and $f_h$ flavours, gives $g_h=f_hm_h/(2\pi\hbar^2)$.

Each electron that arrives in A leaves one hole in D, so both densities equal $n$. In equilibrium both layers share one Fermi level $E_F$, and
\begin{equation}
E_F-E_c=\frac{n}{g_e},\qquad E_v-E_F=\frac{n}{g_h}.
\end{equation}
Adding these equations removes $E_F$ and gives the overlap that must remain to hold the carriers:
\begin{equation}
\Delta=n\left(\frac1{g_e}+\frac1{g_h}\right).
\label{filling}
\end{equation}

The second ingredient is the shift of the bands by the transferred charge. Put the donor at $z=-d/2$ with charge density $+en$ per area, and the acceptor at $z=+d/2$ with $-en$. Gauss's law gives zero field outside the pair and a field $en/(\varepsilon_0\varepsilon)$ between the layers, directed from D to A, where $\varepsilon$ is the relative permittivity of the gap. The electric potential therefore falls by $end/(\varepsilon_0\varepsilon)$ from D to A. An electron has potential energy $-e$ times the electric potential, so the acceptor levels rise relative to the donor levels by
\begin{equation}
\frac{e^2nd}{\varepsilon_0\varepsilon}=\frac{e^2n}{C},\qquad C=\frac{\varepsilon_0\varepsilon}{d}.
\end{equation}
Here $C$ is the geometric capacitance per area. Since $E_c$ rises relative to $E_v$, the overlap shrinks:
\begin{equation}
\Delta=\Delta_0-\frac{e^2n}{C}.
\label{shift}
\end{equation}

Equations (\ref{filling}) and (\ref{shift}) describe the same overlap. Setting them equal and collecting the terms in $n$ gives
\begin{equation}
\Delta_0=n\left(\frac1{g_e}+\frac1{g_h}+\frac{e^2}{C}\right),
\end{equation}
and hence
\begin{equation}
\boxed{\;n=\frac{\Delta_0}{\dfrac1{g_e}+\dfrac1{g_h}+\dfrac{e^2}{C}}\quad(\Delta_0>0),\qquad n=0\quad(\Delta_0\le0).\;}
\label{result}
\end{equation}
The second case follows by contradiction. If $\Delta_0\le0$ and $n>0$, equation (\ref{filling}) makes $\Delta$ positive while equation (\ref{shift}) makes it negative. For $\Delta_0>0$, conversely, $n=0$ is not an equilibrium, because filled donor states would lie above empty acceptor states.

The total energy leads to the same answer and shows that the equilibrium is stable. Moving $n$ electrons between the original band edges changes the energy per area by $-\Delta_0n$. Filling the acceptor costs $\int_0^n(n'/g_e)\,dn'=n^2/(2g_e)$, and the holes cost $n^2/(2g_h)$. The field energy is its density $\tfrac12\varepsilon_0\varepsilon(en/\varepsilon_0\varepsilon)^2$ times $d$, which is $e^2n^2/(2C)$. With $S=1/g_e+1/g_h+e^2/C$,
\begin{equation}
U(n)=-\Delta_0n+\frac{S n^2}{2},\qquad \frac{dU}{dn}=-\Delta_0+Sn,\qquad \frac{d^2U}{dn^2}=S>0.
\end{equation}
For $\Delta_0>0$ the minimum is at $n=\Delta_0/S$, as before. There $Sn=\Delta_0$, so $U=-\Delta_0n+\Delta_0n/2=-\Delta_0n/2$. The gain per transferred electron is half the initial overlap, because the net gain from each further electron, $\Delta_0-Sn$, falls linearly from $\Delta_0$ to zero. For $\Delta_0\le0$ the slope is nonnegative throughout $n\ge0$, and the minimum is at $n=0$.

Dividing $S$ by $e^2$ turns the result into a series connection of capacitances:
\begin{equation}
en=C_{\rm tot}\frac{\Delta_0}{e},\qquad
\frac1{C_{\rm tot}}=\frac1C+\frac1{e^2g_e}+\frac1{e^2g_h}.
\label{series}
\end{equation}
The quantities $e^2g_e$ and $e^2g_h$ are the quantum capacitances of the two bands. If they are much larger than $C$, then $n\to C\Delta_0/e^2$, and nearly the whole initial overlap is removed by the electrostatic shift. If $C$ is much larger than the quantum capacitances in series, then $n\to\Delta_0g_eg_h/(g_e+g_h)$, and the overlap remains almost intact as Fermi energy. The electrostatic share of the overlap is
\begin{equation}
s=\frac{e^2n/C}{\Delta_0}=\frac{e^2/C}{S}.
\end{equation}
It also measures sensitivity. With $\Delta_0$, $g_e$ and $g_h$ held fixed, $n=\Delta_0/S$ gives $d\ln n/d\ln(e^2/C)=-s$.

Real layers are not sheets. Let $p_D(z)$ and $p_A(z)$ be the normalised profiles of the hole and electron charge, assumed rigid, and define
\begin{equation}
F(z)=\int_{-\infty}^{z}\left[p_D(z')-p_A(z')\right]dz'.
\end{equation}
Gauss's law now gives the field $\mathcal E=enF/(\varepsilon_0\varepsilon(z))$. To first order, each band edge shifts by the average of $-e\phi$ over its profile, where $\phi$ is the electric potential. The rise of A relative to D is
\begin{equation}
e\int(p_D-p_A)\phi\,dz=e\int F'\phi\,dz=-e\int F\phi'\,dz=e\int F\mathcal E\,dz
=e^2n\int\frac{F^2}{\varepsilon_0\varepsilon(z)}\,dz .
\end{equation}
The boundary term vanishes because $F=0$ outside the pair, and $\mathcal E=-\phi'$. Equation (\ref{result}) thus survives with
\begin{equation}
\frac1C=\int\frac{F(z)^2}{\varepsilon_0\varepsilon(z)}\,dz .
\end{equation}
For sheets $F=1$ in the gap, which restores $\varepsilon_0\varepsilon/d$. For two uniform slabs of width $w<d$ with centres a distance $d$ apart in a uniform dielectric, $F$ rises linearly from 0 to 1 across one slab, stays at 1 over a length $d-w$, and falls linearly across the other. Each ramp contributes $w/3$ to $\int F^2dz$, so the effective distance is $(d-w)+2w/3=d-w/3$.

A numerical example takes round parameters in the rough regime of a WSe$_2$ monolayer as donor and an SnSe$_2$ monolayer as acceptor. These materials fix the counting of flavours. The WSe$_2$ valence top has two valleys with spin locked to valley, so $f_h=2$. The SnSe$_2$ conduction bottom has three anisotropic valleys with two spins each, so $f_e=6$. The masses are $m_x=0.8$, $m_y=0.2$ and $m_h=0.4$ in units of the free-electron mass $m_0$, the sheet distance is 0.65 nm, the gap permittivity is 4, and $\Delta_0=0.30$ eV. Since $\sqrt{0.8\times0.2}=0.4$, equation (\ref{dos}) gives
\begin{equation}
g_e=\frac{6\times0.4\,m_0}{2\pi\hbar^2}=5.01\times10^{14}\ \mathrm{eV^{-1}cm^{-2}},\qquad
g_h=\frac{2\times0.4\,m_0}{2\pi\hbar^2}=1.67\times10^{14}\ \mathrm{eV^{-1}cm^{-2}} .
\end{equation}
The geometric capacitance is 5.45 $\mu$F/cm$^2$, and the quantum capacitances are 80.3 $\mu$F/cm$^2$ for electrons and 26.8 $\mu$F/cm$^2$ for holes. In series,
\begin{equation}
C_{\rm tot}=\left(\frac1{5.45}+\frac1{80.3}+\frac1{26.8}\right)^{-1}\mu\mathrm{F/cm^2}=4.29\ \mu\mathrm{F/cm^2}.
\end{equation}
Multiplication by 0.30 V gives a transferred charge of 1.29 $\mu$C/cm$^2$, or $n=8.0\times10^{12}$ cm$^{-2}$.

The Fermi level lies $n/g_e=16$ meV above the acceptor band bottom and $n/g_h=48$ meV below the donor band top. The remaining overlap is their sum, 64 meV, and the electrostatic shift is the other 236 meV. The electrostatic share is thus $s=0.79$: in this model the geometric capacitance is the main limit on the transfer. Infinite densities of states at the same $C$ would raise $n$ to $1.02\times10^{13}$ cm$^{-2}$, whereas an infinite $C$ at the same densities of states would raise it to $3.8\times10^{13}$ cm$^{-2}$. A wider gap at fixed $\Delta_0$ and $\varepsilon$ lowers the transfer and moves $s$ closer to one.

The shift of 236 meV across 0.65 nm corresponds to a field of 3.6 MV/cm, below a rough breakdown scale of 10 MV/cm. The common Fermi level also means that this field drives no steady current between the layers. The hole depth of 48 meV is well below the rough 400 meV spin splitting of the WSe$_2$ valence band, which supports the use of one spin per valley.

Temperature is less clearly negligible, because $k_BT=26$ meV at 300 K exceeds the electron Fermi depth. Let $\mu_e=E_F-E_c$ and $\mu_h=E_v-E_F$. Integrating the Fermi function over the constant density of states gives
\begin{equation}
n=g_e\int_0^\infty\frac{dE}{1+e^{(E-\mu_e)/k_BT}}=g_ek_BT\ln\left(1+e^{\mu_e/k_BT}\right).
\end{equation}
Solving for $\mu_e$ and factoring out the large exponential,
\begin{equation}
\mu_e=k_BT\ln\left(e^{n/g_ek_BT}-1\right)=\frac n{g_e}+k_BT\ln\left(1-e^{-n/g_ek_BT}\right),
\end{equation}
with the same form for $\mu_h$. The equilibrium condition becomes $\Delta_0-e^2n/C=\mu_e+\mu_h$. The last logarithm is negative, so at given $n$ the bands require less overlap than at zero temperature, and the transfer grows. A numerical root at 300 K, with $\Delta_0$ unchanged, gives $8.6\times10^{12}$ cm$^{-2}$, an increase of 7\% over the zero-temperature value.

Temperature also removes the sharp threshold. When both bands are dilute, $n\ll g_ek_BT$ and $n\ll g_hk_BT$, the exponentials in the expressions for $\mu_e$ and $\mu_h$ can be expanded to first order. Then $\mu_e+\mu_h=k_BT\ln[n^2/(g_eg_hk_B^2T^2)]$, and since this sum equals $\Delta$,
\begin{equation}
n\simeq k_BT\sqrt{g_eg_h}\;e^{\Delta/2k_BT},\qquad \Delta=\Delta_0-\frac{e^2n}{C}.
\end{equation}
For a negative overlap this is thermal activation across the gap $-\Delta$. The density then vanishes as $T\to0$, in agreement with equation (\ref{result}).

Two further corrections concern the layers themselves. A rough charge width $w=0.3$ nm reduces the effective distance to 0.55 nm and raises $n$ by 14\%, with $\varepsilon$ held fixed. Nonparabolic bands obeying $E(1+\alpha E)=\hbar^2k^2/2m$ have $n=gE(1+\alpha E)$, because the count of states depends on $k^2$ as before. With a rough $\alpha=1$ eV$^{-1}$ in both layers, the change in $n$ is 0.8\%.

Hybridisation mixes states of the two layers. For a pair of levels separated by $\delta\geq0$ and coupled by $t$, the upper level moves by $\sqrt{\delta^2/4+t^2}-\delta/2$, which is at most $t$, and the lower level moves equally far the other way. With a rough $t=20$ meV, moving both band edges by the full $t$ so as to widen the overlap would add 40 meV to $\Delta_0$ and raise $n$ by 13\%. This is a scale for the effect, whose sign depends on which levels are coupled. If the bands cross at equal momentum with strong coupling, the states belong to both layers, and the separate fillings used here lose their meaning.

The largest correction estimated here is exchange. Take the interaction within a layer as $W(q)=e^2/[2\varepsilon_0q(\kappa+\lambda q)]$, where $\kappa$ is the permittivity of the surroundings and $\lambda$ the in-plane screening length of the bilayer. For $f$ flavours with circular Fermi discs, $k_F=\sqrt{4\pi n/f}$. A carrier at the edge of the disc is lowered by the integral of $W$ over all occupied states of its flavour. In polar coordinates centred on that carrier's momentum, the disc extends to $q=2k_F\cos\theta$ for $|\theta|<\pi/2$, so
\begin{align}
X&=\int_{-\pi/2}^{\pi/2}\frac{d\theta}{4\pi^2}\int_0^{2k_F\cos\theta}\frac{e^2\,dq}{2\varepsilon_0(\kappa+\lambda q)}\nonumber\\
&=\frac{e^2}{8\pi^2\varepsilon_0\lambda}\int_{-\pi/2}^{\pi/2}\ln\left(1+\frac{2\lambda k_F\cos\theta}{\kappa}\right)d\theta .
\end{align}
Exchange lowers the energy of electrons in A and of holes in D, so both terms favour transfer, and the equilibrium condition becomes $Sn=\Delta_0+X_e(n)+X_h(n)$. With rough values $\kappa=4$ and $\lambda=8$ nm, and with the electron ellipses replaced by circles of equal area, quadrature at the Hartree density gives $X_e\approx0.06$ eV and $X_h\approx0.09$ eV. The numerical root of the full condition is $n=1.3\times10^{13}$ cm$^{-2}$, which is 57\% above the Hartree result. This estimate assumes that all flavours are filled equally; with exchange alone, a state with fewer filled electron flavours lies slightly lower in energy at nearly the same $n$. It also omits screening by the carriers themselves and correlation, including the attraction between electrons and holes in different layers. Screening weakens the exchange term itself, but the accompanying correlation energy is negative, so the net correction beyond Hartree need not be smaller than the exchange estimate. It is therefore neither a bound nor a corrected prediction.

Exchange matters most near the threshold. At small $n$ the logarithm is linear in $k_F$, so $X_e+X_h\simeq a\sqrt n$ with $a>0$, and the energy gains a term $-\tfrac23an^{3/2}$. At $\Delta_0=0$ this term outweighs $Sn^2/2$ for small $n$, so within the exchange estimate the pair already transfers charge where equation (\ref{result}) gives none. The Hartree formula is thus least reliable when the initial overlap is small.

For an actual WSe$_2$/SnSe$_2$ pair, the overlap is itself uncertain. The alignment depends on the surroundings and may lie close to the threshold, so 0.30 eV should be read as a strongly broken gap. In the Hartree model $n$ is proportional to $\Delta_0$, and an overlap of 0.10 eV would give a third of the density found above. Real layers can also be doped before contact. Suppose that A already holds $N$ electrons per area, compensated by fixed charge with the same profile in the same layer, so that they create no field. The electron depth becomes $(N+n)/g_e$, and equating the overlaps gives $n=(\Delta_0-N/g_e)/S$ as long as this is positive. For $N=10^{13}$ cm$^{-2}$ the subtraction is $10^{13}/(5.01\times10^{14})$ eV $=20$ meV, which lowers the zero-temperature transfer by 7\%. This is much less than the exchange estimate, so for these parameters the neglect of interactions beyond Hartree is a more serious limitation than doping at this level. The gap permittivity is also only a round value, and because $s=0.79$ the result depends strongly on it: equation (\ref{result}) gives 21\% less transfer for $\varepsilon=3$ and 51\% more for $\varepsilon=7$, a spread comparable to the exchange estimate. The model supports a transferred density of order $10^{13}$ cm$^{-2}$ for an overlap of 0.30 eV, but not a precise value for a particular sample.
